**Exponential jellium surface: energy minimum, barrier and work function**

The program tests the surface energy $\sigma=A/\beta+B\beta+C/\beta^3$ of a jellium half-space with an exponential electron profile of decay constant $\beta$. Here $A$ collects the local energies, $B$ the gradient energy and $C$ the electrostatic energy. It asserts that the closed formulas for $\sigma$ and the optimal $\beta$ agree with a direct grid evaluation and numerical minimisation of the functional. The electrostatic energy and the barrier $D=4\pi n_0/\beta^2$, with $n_0$ the background density, are checked against a pair sum over the charge and its dipole moment. An unrestricted solution of the Euler and Poisson equations is asserted to be neutral, to satisfy the potential theorem at the background edge and to have a lower surface energy than the trial profile. The mean lattice potential is checked by quadrature over a zero-pressure ionic cell. The output gives work functions of 2.949 eV at the sodium density and 3.637 eV at the aluminium density, against 2.621 eV and 3.066 eV without the profile restriction. It also shows that the negative jellium surface energy at the aluminium density becomes positive when the lattice term is added.

## Numerical check

```python
"""
Result under test: for a jellium half-space (background n0 at x<0) and the trial
density n0*(1-exp(b*x)/2) inside, n0*exp(-b*x)/2 outside, the surface energy is
    sigma(b) = A/b + B*b + C/b**3,
    B = lam*n0*ln(2)/8,  C = pi*n0**2/2,
with its minimum at b**2 = (A + sqrt(A**2 + 12*B*C))/(2*B).
The dipole barrier is D = 4*pi*n0/b**2 and the work function is D - mu_bulk.
Energy functional: Thomas-Fermi + lam * Weizsaecker + Dirac exchange + Wigner
correlation + electrostatics. A collects the local (gradient-free) terms.
Symbols: rs = density radius, lam = gradient coefficient, phi = electrostatic
potential energy of an electron, eps = bulk energy per electron.
Hartree atomic units are used internally.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import binom
from scipy.sparse import diags, bmat
from scipy.sparse.linalg import spsolve

pi = np.pi
EV = const.physical_constants["Hartree energy in eV"][0]
HARTREE_J = const.physical_constants["Hartree energy"][0]
BOHR = const.physical_constants["Bohr radius"][0]
NM = BOHR * 1e9
JM2 = HARTREE_J / BOHR**2
CK = 0.3 * (3 * pi**2)**(2 / 3)
CX = 0.75 * (3 / pi)**(1 / 3)
RS1 = (3 / (4 * pi))**(1 / 3)      # rs = RS1 / n**(1/3)
W1, W2 = 0.44, 7.8                 # Wigner: -W1/(rs + W2) per electron
LAM = 1 / 9


def f_kin(n):
    return CK * n**(5 / 3)


def f_exch(n):
    return -CX * n**(4 / 3)


def f_corr(n):
    c = np.cbrt(n)
    return -W1 * n * c / (RS1 + W2 * c)


def f_bulk(n):
    return f_kin(n) + f_exch(n) + f_corr(n)


def mu_bulk(n):
    c = np.cbrt(n)
    den = RS1 + W2 * c
    corr = -W1 * c * (4 * RS1 + 3 * W2 * c) / (3 * den**2)
    return 5 / 3 * CK * c**2 - 4 / 3 * CX * c + corr


def n_dmu_dn(n):
    c = np.cbrt(n)
    den = RS1 + W2 * c
    slope = ((4 * RS1 + 6 * W2 * c) / den**2
             - 2 * W2 * c * (4 * RS1 + 3 * W2 * c) / den**3)
    return 10 / 9 * CK * c**2 - 4 / 9 * CX * c - W1 * c * slope / 9


def local_integral(f, n0):
    def integrand(t):
        return (f(n0 * (1 - t)) + f(n0 * t) - f(n0)) / t
    return quad(integrand, 0, 0.5, epsabs=1e-13, epsrel=1e-9, limit=200)[0]


def power_series(p):
    k = np.arange(1, 70)
    return 2**(-p) / p + np.sum(binom(p, k) * (-0.5)**k / k)


def best_beta(A, B, C):
    return np.sqrt((A + np.sqrt(A**2 + 12 * B * C)) / (2 * B))


def sigma_formula(b, A, B, C):
    return A / b + B * b + C / b**3


# Uniform grid; the background edge x=0 lies midway between two points.
H = 0.04
N_IN, N_OUT = 625, 500
X = (np.arange(-N_IN, N_OUT) + 0.5) * H
INSIDE = X < 0


def trial_density(x, n0, b):
    tail = 0.5 * np.exp(-b * np.abs(x))
    return n0 * np.where(x < 0, 1 - tail, tail)


def sigma_grid(psi, n0):
    """Surface energy of density psi**2 straight from the functional."""
    n = psi**2
    background = n0 * INSIDE
    local = H * np.sum(f_bulk(n) - f_bulk(n0) * INSIDE)
    slope = np.diff(np.concatenate(([np.sqrt(n0)], psi, [0.0]))) / H
    field = 4 * pi * H * np.cumsum(background - n)
    return (local + 0.5 * LAM * H * np.sum(slope**2)
            + H * np.sum(field**2) / (8 * pi))


def relaxed_surface(n0, b):
    """Newton solution of the unrestricted Euler and Poisson equations."""
    size = X.size
    off = np.ones(size - 1)
    lap = diags([off, -2 * np.ones(size), off], [-1, 0, 1]) / H**2
    last = -2 * np.ones(size)
    last[-1] = -1                   # zero field at the vacuum end
    lap_phi = diags([off, last, off], [-1, 0, 1]) / H**2
    left = np.zeros(size)
    left[0] = np.sqrt(n0) / H**2    # bulk density at the metal end
    mu0 = mu_bulk(n0)

    def residual(psi, phi):
        n = psi**2
        euler = (-0.5 * LAM * (lap @ psi + left)
                 + (mu_bulk(n) + phi - mu0) * psi)
        poisson = lap_phi @ phi - 4 * pi * (n0 * INSIDE - n)
        return np.concatenate((euler, poisson))

    psi = np.sqrt(trial_density(X, n0, b))
    barrier = 4 * pi * n0 / b**2
    tail = 0.5 * np.exp(-b * np.abs(X))
    phi = barrier * np.where(INSIDE, tail, 1 - tail)
    res = residual(psi, phi)
    for _ in range(80):
        if np.max(np.abs(res)) < 1e-10:
            break
        n = psi**2
        diag = mu_bulk(n) + 2 * n_dmu_dn(n) + phi - mu0
        jac = bmat([[-0.5 * LAM * lap + diags(diag), diags(psi)],
                    [diags(8 * pi * psi), lap_phi]], format="csc")
        step = spsolve(jac, -res)
        scale = 1.0
        while scale > 1e-5:
            new_psi = psi + scale * step[:size]
            new_phi = phi + scale * step[size:]
            new_res = residual(new_psi, new_phi)
            if np.linalg.norm(new_res) < np.linalg.norm(res):
                break
            scale /= 2
        psi, phi, res = new_psi, new_phi, new_res
    assert np.max(np.abs(res)) < 1e-9
    assert psi.min() > -1e-9
    return psi, phi


def lattice_shift_by_cell(rs, z):
    """Mean ion-minus-jellium potential of a zero-pressure spherical cell."""
    def cell_energy(r, core):
        n = 3 / (4 * pi * r**3)
        r0 = r * z**(1 / 3)
        return f_bulk(n) / n - 0.9 * z / r0 + 1.5 * z * core**2 / r0**3

    def slope(core):
        d = 1e-4
        return (cell_energy(rs + d, core) - cell_energy(rs - d, core)) / (2 * d)

    r0 = rs * z**(1 / 3)
    core = brentq(slope, 1e-3, r0)

    def difference(r):
        ion = -z / r if r > core else 0.0
        ball = -z * (3 - (r / r0)**2) / (2 * r0)
        return 3 * r**2 / r0**3 * (ion - ball)
    return quad(difference, 0, core)[0] + quad(difference, core, r0)[0], core


J53, J43 = power_series(5 / 3), power_series(4 / 3)
for p, value in ((5 / 3, J53), (4 / 3, J43)):
    assert abs(local_integral(lambda n: n**p, 1.0) - value) < 1e-7
print(f"J(5/3) = {J53:.5f}, J(4/3) = {J43:.5f} (dimensionless)")
print(f"1 hartree = {EV:.4f} eV; 1 bohr = {NM:.6f} nm")
print(f"1 hartree/bohr^2 = {JM2:.2f} J/m^2")

for name, rs, z in (("Na", 3.93, 1), ("Al", 2.07, 3)):
    n0 = 3 / (4 * pi * rs**3)
    kf = (3 * pi**2 * n0)**(1 / 3)
    a_kin = CK * n0**(5 / 3) * J53
    a_exch = -CX * n0**(4 / 3) * J43
    a_corr = local_integral(f_corr, n0)
    A = a_kin + a_exch + a_corr
    B = LAM * n0 * np.log(2) / 8
    C = pi * n0**2 / 2
    b = best_beta(A, B, C)
    sigma = sigma_formula(b, A, B, C)
    D = 4 * pi * n0 / b**2
    mu = mu_bulk(n0)
    work = D - mu
    mu_x = -kf / pi
    mu_c = mu - kf**2 / 2 - mu_x
    eps = f_bulk(n0) / n0
    edge = mu - eps                 # n0 * d(eps)/d(n0)

    # Bulk chemical potential and edge quantity from finite differences.
    d = 1e-4 * n0
    assert abs((f_bulk(n0 + d) - f_bulk(n0 - d)) / (2 * d) - mu) < 1e-7
    deps = (f_bulk(n0 + d) / (n0 + d) - f_bulk(n0 - d) / (n0 - d)) / (2 * d)
    assert abs(n0 * deps - edge) < 1e-7
    dc = (f_corr(n0 + d) - f_corr(n0 - d)) / (2 * d)
    assert abs(dc - mu_c) < 1e-7

    # Whole functional on the grid; errors there are of order H**2.
    def direct(beta):
        return sigma_grid(np.sqrt(trial_density(X, n0, beta)), n0)
    size_of_terms = abs(A) / b + B * b + C / b**3
    for trial in (0.8 * b, b, 1.4 * b):
        gap = direct(trial) - sigma_formula(trial, A, B, C)
        assert abs(gap) < 2e-3 * size_of_terms
    found = minimize_scalar(direct, bounds=(0.6, 3.0), method="bounded",
                            options={"xatol": 1e-7}).x
    assert abs(found / b - 1) < 2e-3

    # Electrostatics from the charge itself: pair sum and dipole moment.
    s = (np.arange(-700, 700) + 0.5) * 0.02 / b
    charge = n0 * (s < 0) - trial_density(s, n0, b)
    w = 0.02 / b
    pair = -pi * w**2 * charge @ np.abs(s[:, None] - s[None, :]) @ charge
    assert abs(pair / (C / b**3) - 1) < 1e-3
    assert abs(-4 * pi * w * np.sum(s * charge) / D - 1) < 1e-3

    # Unrestricted minimiser of the same functional.
    psi, phi = relaxed_surface(n0, b)
    sigma_free = sigma_grid(psi, n0)
    D_free = phi[-1]
    phi_edge = 0.5 * (phi[N_IN - 1] + phi[N_IN])
    assert abs(H * np.sum(psi**2 - n0 * INSIDE)) < 1e-7
    assert abs(phi_edge - edge) < 3e-4
    assert sigma_free < direct(b)

    # Ion lattice through the mean potential of a zero-pressure cell.
    dv = -edge
    dv_cell, core = lattice_shift_by_cell(rs, z)
    assert abs(dv_cell - dv) < 1e-5
    missing = H * np.sum((trial_density(X, n0, b) - n0)[INSIDE])
    assert abs(missing / (-n0 / (2 * b)) - 1) < 1e-3
    A_lat = A - dv * n0 / 2
    b_lat = best_beta(A_lat, B, C)
    sigma_lat = sigma_formula(b_lat, A_lat, B, C)
    D_lat = 4 * pi * n0 / b_lat**2
    work_lat = D_lat - mu - dv
    if name == "Al":
        assert sigma < 0 < sigma_lat

    # Full Weizsaecker coefficient in place of 1/9.
    b_w = best_beta(A, B / LAM, C)
    sigma_w = sigma_formula(b_w, A, B / LAM, C)
    D_w = 4 * pi * n0 / b_w**2
    b5 = 1.05 * b
    ds5 = sigma_formula(b5, A, B, C) - sigma
    dw5 = 4 * pi * n0 / b5**2 - D
    thermal = const.k * 300 / const.e / (kf**2 / 2 * EV)

    print(f"--- {name} density: rs = {rs:.2f} bohr, valence {z}")
    print(f"n0 = {n0:.6f} bohr^-3; kF = {kf:.4f} bohr^-1")
    print(f"A kinetic = {a_kin:.4e} hartree/bohr^3")
    print(f"A exchange = {a_exch:.4e} hartree/bohr^3")
    print(f"A correlation = {a_corr:.4e} hartree/bohr^3")
    print(f"A total = {A:.4e} hartree/bohr^3")
    print(f"B = {B:.4e} hartree/bohr; C = {C:.4e} hartree/bohr^5")
    print(f"beta = {b:.4f} bohr^-1; numerical minimum {found:.4f} bohr^-1")
    print(f"decay length = {1/b:.4f} bohr = {NM/b:.4f} nm")
    print(f"peak field = {2*pi*n0/b*EV/NM:.2f} V/nm")
    print(f"sigma terms A/b, B*b, C/b^3 = {A/b*JM2:.4f}, "
          f"{B*b*JM2:.4f}, {C/b**3*JM2:.4f} J/m^2")
    print(f"surface energy = {sigma*JM2:.4f} J/m^2")
    print(f"EF, mu_x, mu_c = {kf**2/2*EV:.3f}, {mu_x*EV:.3f}, "
          f"{mu_c*EV:.3f} eV")
    print(f"mu_bulk = {mu*EV:.3f} eV; eps = {eps*EV:.3f} eV")
    print(f"barrier D = {D:.5f} hartree = {D*EV:.3f} eV")
    print(f"work function = {work:.5f} hartree = {work*EV:.3f} eV")
    print(f"edge rise: trial D/2 = {D/2*EV:.3f}, theorem {edge*EV:.3f}, "
          f"unrestricted {phi_edge*EV:.3f} eV")
    print(f"unrestricted: sigma = {sigma_free*JM2:.4f} J/m^2, "
          f"D = {D_free*EV:.3f} eV, work = {(D_free-mu)*EV:.3f} eV")
    print(f"lambda=1: beta = {b_w:.4f} bohr^-1, sigma = {sigma_w*JM2:.4f} "
          f"J/m^2, D = {D_w*EV:.3f} eV, work = {(D_w-mu)*EV:.3f} eV")
    print(f"lattice: core radius = {core:.3f} bohr, shift = {dv*EV:.3f} eV")
    print(f"with lattice: beta = {b_lat:.4f} bohr^-1, "
          f"sigma = {sigma_lat*JM2:.4f} J/m^2")
    print(f"with lattice: D = {D_lat*EV:.3f} eV, work = {work_lat*EV:.3f} eV")
    print(f"beta +5%: sigma changes {ds5*JM2:.4f} J/m^2, "
          f"work changes {dw5*EV:.3f} eV")
    print(f"kT/EF at 300 K = {thermal:.5f} (dimensionless)")

print("all tests passed")
```

Running it gives:

```
J(5/3) = -0.57193, J(4/3) = -0.33878 (dimensionless)
1 hartree = 27.2114 eV; 1 bohr = 0.052918 nm
1 hartree/bohr^2 = 1556.89 J/m^2
--- Na density: rs = 3.93 bohr, valence 1
n0 = 0.003933 bohr^-3; kF = 0.4883 bohr^-1
A kinetic = -1.6093e-04 hartree/bohr^3
A exchange = 1.5534e-04 hartree/bohr^3
A correlation = 2.2058e-05 hartree/bohr^3
A total = 1.6469e-05 hartree/bohr^3
B = 3.7864e-05 hartree/bohr; C = 2.4299e-05 hartree/bohr^5
beta = 1.2736 bohr^-1; numerical minimum 1.2738 bohr^-1
decay length = 0.7852 bohr = 0.0416 nm
peak field = 9.98 V/nm
sigma terms A/b, B*b, C/b^3 = 0.0201, 0.0751, 0.0183 J/m^2
surface energy = 0.1135 J/m^2
EF, mu_x, mu_c = 3.245, -4.230, -1.135 eV
mu_bulk = -2.120 eV; eps = -2.246 eV
barrier D = 0.03047 hartree = 0.829 eV
work function = 0.10838 hartree = 2.949 eV
edge rise: trial D/2 = 0.415, theorem 0.126, unrestricted 0.126 eV
unrestricted: sigma = 0.1055 J/m^2, D = 0.501 eV, work = 2.621 eV
lambda=1: beta = 0.6981 bohr^-1, sigma = 0.5183 J/m^2, D = 2.760 eV, work = 4.880 eV
lattice: core radius = 1.703 bohr, shift = -0.126 eV
with lattice: beta = 1.3290 bohr^-1, sigma = 0.1245 J/m^2
with lattice: D = 0.761 eV, work = 3.008 eV
beta +5%: sigma changes 0.0003 J/m^2, work changes -0.077 eV
kT/EF at 300 K = 0.00797 (dimensionless)
--- Al density: rs = 2.07 bohr, valence 3
n0 = 0.026915 bohr^-3; kF = 0.9271 bohr^-1
A kinetic = -3.9696e-03 hartree/bohr^3
A exchange = 2.0182e-03 hartree/bohr^3
A correlation = 1.2171e-04 hartree/bohr^3
A total = -1.8296e-03 hartree/bohr^3
B = 2.5912e-04 hartree/bohr; C = 1.1379e-03 hartree/bohr^5
beta = 1.2381 bohr^-1; numerical minimum 1.2383 bohr^-1
decay length = 0.8077 bohr = 0.0427 nm
peak field = 70.24 V/nm
sigma terms A/b, B*b, C/b^3 = -2.3007, 0.4995, 0.9334 J/m^2
surface energy = -0.8678 J/m^2
EF, mu_x, mu_c = 11.695, -8.030, -1.298 eV
mu_bulk = 2.367 eV; eps = -0.219 eV
barrier D = 0.22063 hartree = 6.004 eV
work function = 0.13366 hartree = 3.637 eV
edge rise: trial D/2 = 3.002, theorem 2.586, unrestricted 2.586 eV
unrestricted: sigma = -0.9003 J/m^2, D = 5.433 eV, work = 3.066 eV
lambda=1: beta = 0.9379 bohr^-1, sigma = 2.5155 J/m^2, D = 10.463 eV, work = 8.096 eV
lattice: core radius = 1.105 bohr, shift = -2.586 eV
with lattice: beta = 1.6490 bohr^-1, sigma = 0.5402 J/m^2
with lattice: D = 3.385 eV, work = 3.604 eV
beta +5%: sigma changes 0.0074 J/m^2, work changes -0.558 eV
kT/EF at 300 K = 0.00221 (dimensionless)
all tests passed
```
